# Apparent permittivity of a plate measured with a series air gap

## Question

A flat ceramic plate of relative permittivity $\varepsilon$ and thickness $d$ is pressed, without metallisation, between two flat parallel electrodes of area $A$. An air layer of thickness $g$ remains between the plate and one electrode. The measured capacitance $C$ is converted into an apparent permittivity $\varepsilon_{\rm app}$ as though the plate alone filled an electrode spacing $d$.

Take the gap as uniform over the whole face, the plate as linear, lossless and free of surface charge, and the permittivity of air as 1. Neglect edge fields. Use atomic units in the algebra, where the vacuum permittivity is $1/(4\pi)$.

**(a)** Find the ratio of the fields in air and plate, and the capacitance.

**(b)** Show that an air gap of one percent of the plate thickness makes a plate with $\varepsilon=100$ appear to have a permittivity of about 50. Does it matter whether $d$ or $d+g$ is used as the thickness in the conversion?

**(c)** For $d=1$ mm, $g=10$ µm, $A=1$ cm² and an applied voltage of 1 V, find the voltage across each layer, both fields and the capacitance.

**(d)** Discuss small and large gaps, and the case where the air is divided between the two faces.

**(e)** Recover $\varepsilon$ from the reading. What happens if the gap is misjudged by ten percent?

**(f)** One electrode is slightly tilted, so that the gap varies linearly from $g_1$ to $g_2$ across a square face. Find the apparent permittivity and compare it with that of a uniform gap of the same mean thickness.

**(g)** The numbers in (c) are meant for a titanium dioxide (rutile) ceramic. Estimate how far the neglected effects move the result.

## Model answers

### (a) Fields and capacitance

Let $E_p$ and $E_g$ be the fields in the plate and the gap, both counted positive from the positive towards the negative electrode. In these units the displacement is $D=\varepsilon E$ in the plate and $D=E$ in air, and its sources are $4\pi$ times the free charge density. The air-plate interface carries no free charge, so the normal displacement is the same on both sides:

$$E_g=\varepsilon E_p .$$

For $\varepsilon=100$ the field in the air is 100 times that in the plate. This is why a thin air layer can take a large part of the voltage.

The voltages across the layers add. Inserting $E_p=E_g/\varepsilon$ gives

$$V=E_p d+E_g g=E_g\left(\frac{d}{\varepsilon}+g\right).$$

At the surface of the positive electrode, Gauss's law gives $D=4\pi Q/A$, where $Q$ is its charge. Since $D=E_g$ in both layers, this holds whichever electrode the air adjoins, and $E_g=4\pi Q/A$. Hence $Q=AE_g/(4\pi)$ and

$$C=\frac{Q}{V}=\frac{A}{4\pi\,(d/\varepsilon+g)} .$$

Electrically, the plate is equivalent to an air layer of thickness $d/\varepsilon$. It is this length, not $d$, with which the gap must be compared.

### (b) The apparent permittivity

The conversion described in the question defines $\varepsilon_{\rm app}$ through

$$C=\frac{\varepsilon_{\rm app}A}{4\pi d}.$$

Equating this to the result of (a), cancelling $A/(4\pi)$ and multiplying by $d$, we find

$$\varepsilon_{\rm app}=\frac{d}{d/\varepsilon+g}=\frac{\varepsilon}{1+x},\qquad x=\frac{\varepsilon g}{d}.$$

The second form follows on multiplying numerator and denominator by $\varepsilon/d$. With $\varepsilon=100$ and $g/d=0.01$, $x=1$ and

$$\varepsilon_{\rm app}=\frac{100}{1+1}=50 .$$

If the electrode spacing $d+g$ is used as the thickness, $d$ in the definition is replaced by $d+g$. The reading is then multiplied by $(d+g)/d=1.01$ and becomes 50.5. The choice of thickness changes the answer by one percent, whereas the gap itself has halved it. The first convention is kept below.

A finite-element minimisation of the field energy for this geometry, which uses neither the series formula nor the continuity of $D$ as an input, also gives 50.00 and 50.50.

### (c) Numbers for the plate

The air-equivalent thickness of the plate is $d/\varepsilon=1\ \text{mm}/100=10$ µm, equal to the gap. The gap's share of the voltage is

$$\frac{E_g g}{V}=\frac{g}{d/\varepsilon+g}=\frac{x}{1+x}=\frac12 ,$$

so each layer carries 0.5 V. The fields are

$$E_p=\frac{0.5\ \text{V}}{1\ \text{mm}}=5\times10^{-6}\ \text{MV/cm},\qquad
E_g=\frac{0.5\ \text{V}}{10\ \text{µm}}=5\times10^{-4}\ \text{MV/cm}.$$

Their ratio is 100, as required by (a).

With electrodes bonded directly to the plate, $g=0$ and the capacitance would be 88.54 pF. The gap divides this by $1+x=2$, giving 44.27 pF, or $7.519\times10^{9}$ atomic units.

### (d) Limits and divided gaps

When $x\ll1$, expansion of $1/(1+x)$ gives

$$\varepsilon_{\rm app}\approx\varepsilon(1-x)=\varepsilon-\frac{\varepsilon^2g}{d}.$$

The relative loss is $\varepsilon g/d$ and not $g/d$: a high permittivity magnifies the effect of the gap. When $x\gg1$, the 1 in the denominator can be dropped and

$$\varepsilon_{\rm app}\approx\frac{d}{g}.$$

The reading then describes the geometry and hardly depends on the material. Since $d/\varepsilon$ is positive, $\varepsilon_{\rm app}=d/(d/\varepsilon+g)$ is below $d/g$ for every finite positive $\varepsilon$. With a one percent gap the ceiling is 100, and even a plate of permittivity $10^5$ would read 99.9.

For $\varepsilon=100$ and fixed plate thickness, the readings are:

| Gap as a fraction of thickness | Apparent permittivity |
|---|---|
| 0.1 % | 90.9 |
| 0.3 % | 76.9 |
| 1 % | 50.0 |
| 3 % | 25.0 |
| 10 % | 9.1 |

The first row corresponds to 1 µm of air on a 1 mm plate, which already lowers the reading by about nine percent of its true value. The last row is close to the ceiling $d/g=10$.

If the air is divided into layers $g_a$ and $g_b$ on the two faces, continuity of $D$ gives the same field $E_g$ in both. Their voltages add to $E_g(g_a+g_b)$, so the formulas hold with $g=g_a+g_b$. A 30/70 division of the 10 µm therefore still gives 50.

### (e) Correcting the reading

Multiplying the result of (b) by its denominator gives

$$\varepsilon_{\rm app}+\varepsilon_{\rm app}\varepsilon\frac{g}{d}=\varepsilon .$$

Collecting the terms in $\varepsilon$,

$$\varepsilon\left(1-\varepsilon_{\rm app}\frac{g}{d}\right)=\varepsilon_{\rm app},
\qquad
\varepsilon=\frac{\varepsilon_{\rm app}}{1-\varepsilon_{\rm app}g/d}.$$

The correct gap gives $50/(1-0.5)=100$. A gap taken ten percent too low or too high gives, respectively,

$$\frac{50}{1-0.45}=90.9,\qquad \frac{50}{1-0.55}=111.1 .$$

To find the general sensitivity, write the inversion as $1/\varepsilon=1/\varepsilon_{\rm app}-g/d$. Differentiating at fixed reading and fixed $d$,

$$-\frac{\delta\varepsilon}{\varepsilon^2}=-\frac{\delta g}{d}
\quad\Longrightarrow\quad
\frac{\delta\varepsilon}{\varepsilon}=\frac{\varepsilon g}{d}\frac{\delta g}{g}=x\,\frac{\delta g}{g}.$$

Here $x=1$, so to first order a ten percent error in the gap becomes a ten percent error in $\varepsilon$. The two values above are not symmetric about 100 because ten percent is large enough for higher orders to show. At larger $x$ the correction is correspondingly less reliable. Metal deposited in continuous contact with both faces removes the series air layer instead of correcting for it.

### (f) A tilted electrode

If the gap varies slowly across the face, the field remains nearly normal to it. The capacitor can then be divided into narrow columns that act in parallel. Let $s$ run from 0 to 1 across the face, with local gap $h(s)=g_1+(g_2-g_1)s$. Averaging the result of (b) over the columns gives

$$\varepsilon_{\rm app}=\int_0^1\frac{d}{d/\varepsilon+h(s)}\,ds .$$

Since $ds=dh/(g_2-g_1)$,

$$\varepsilon_{\rm app}=\frac{d}{g_2-g_1}\int_{g_1}^{g_2}\frac{dh}{d/\varepsilon+h}
=\frac{d}{g_2-g_1}\ln\frac{d/\varepsilon+g_2}{d/\varepsilon+g_1}.$$

Suppose that the electrode almost touches the plate at one edge, with $g_1=0.01$ µm and $g_2=19.99$ µm. The mean gap is still 10 µm, and

$$\varepsilon_{\rm app}=\frac{1000}{19.98}\ln\frac{29.99}{10.01}=54.9 .$$

This exceeds 50 for a general reason. Let $u=d/\varepsilon+h$ and let $\bar u$ be its mean. Then

$$\frac1u-\left(\frac{2}{\bar u}-\frac{u}{\bar u^2}\right)=\frac{(u-\bar u)^2}{u\,\bar u^2}\ge0 .$$

Averaging over the face turns the bracket into $1/\bar u$, so the mean of $1/u$ is at least $1/\bar u$. Within the column model, thin regions gain more capacitance than thick regions lose.

A two-dimensional finite-element solution for a face 10 mm wide gives 55.1, about 0.3 percent above the column value. The sign of the difference can be understood from energy. At fixed electrode charge, the true displacement field has the lowest energy, $Q^2/(2C)$, among fields that satisfy Gauss's law. Forbidding sideways flux cannot lower that energy, so the column capacitance cannot exceed the true one. If the gap varied over lateral distances comparable with $d$ or shorter, sideways flux could matter much more and the column formula would not be justified.

### (g) The ceramic plate

A permittivity of 100 is a rough typical value for rutile ceramic. The plate dimensions and the 10 µm gap are chosen values; in a real holder the gap depends on flatness, roughness and dirt, and it need not be uniform. Of the effects estimated here for the ceramic at low voltage, non-uniformity is the largest: the tilt in (f) raises the reading from 50 to about 55. The other estimates, each made with the remaining inputs held fixed, are as follows.

- **Edge fields.** For thin disc electrodes of the same area, without a guard ring and with the plate cut flush, a field calculation gives a capacitance 0.7 percent above the ideal value.
- **Air.** A permittivity of roughly 1.0006 instead of 1 raises the reading by about 0.03 percent.
- **Temperature.** With a rough coefficient of $-8\times10^{-4}$ per kelvin, warming by 10 K lowers $\varepsilon$ from 100 to 99.2 but the reading only from 50.0 to 49.8. The gap halves the relative change, because differentiating $1/\varepsilon_{\rm app}=1/\varepsilon+g/d$ at fixed geometry gives $\delta\varepsilon_{\rm app}/\varepsilon_{\rm app}=(\delta\varepsilon/\varepsilon)/(1+x)$.
- **Dielectric loss.** For time dependence $e^{i\omega t}$, replace $\varepsilon$ by $\varepsilon(1-i\tan\delta)$. The same relation shows, to first order, that the apparent loss tangent is $\tan\delta/(1+x)$. A rough value of $10^{-3}$ would be read as $5\times10^{-4}$, while the real part changes by a relative $2.5\times10^{-7}$.

For a single-crystal plate, the relevant $\varepsilon$ is the component along the normal when a principal axis lies in that direction. Rough values of 90 and 170 for the two principal directions give readings of 47.4 and 63.0. The gap therefore reduces their ratio from 1.9 to 1.3 and hides much of the anisotropy.

The model also fails if the air breaks down. With a rough sparking voltage of 350 V for the gap, which carries half the applied voltage, the limit is about 700 V applied, counted as a peak value for alternating voltage. Under a steady voltage held for a long time, slight leakage makes the layers share the voltage in proportion to their resistances. Because the gap is 100 times thinner than the plate, it takes nearly all the voltage only if the resistivity of the air exceeds that of the ceramic by much more than a factor of 100; the limit then falls towards 350 V. The 1 V measurement is far below it. The numerical output lists these estimates with their inputs.

## Computed results

```
plate permittivity (rough, rutile ceramic): 100
plate thickness: 1.00 mm; total air gap: 10.0 micrometre
electrode area: 1.00 cm2; applied voltage: 1.0 V
gap/thickness: 1.00 percent; x = eps*g/d: 1.000
air-equivalent thickness of plate d/eps: 10.00 micrometre
apparent permittivity, formula: 50.0000
apparent permittivity, field solver: 50.0000
apparent permittivity using spacing d+g: 50.5000
same total gap split 30/70 between faces: 50.0000
capacitance with bonded electrodes: 88.54 pF
capacitance with air gap: 44.27 pF
capacitance with air gap: 7.5190e+09 atomic units
voltage share of gap: 50.00 percent
field in plate: 5.000e-06 MV/cm
field in gap: 5.000e-04 MV/cm
field ratio gap/plate: 100.000
gap 0.1 percent: apparent permittivity 90.91
gap 0.3 percent: apparent permittivity 76.92
gap 1.0 percent: apparent permittivity 50.00
gap 3.0 percent: apparent permittivity 25.00
gap 10.0 percent: apparent permittivity 9.09
ceiling d/g: 100.0; for plate permittivity 1e5: 99.90
recovered permittivity, gap taken 10 percent low: 90.91
recovered permittivity, gap taken 10 percent high: 111.11
relative error of eps per relative gap error: 1.0000
tilt, gap at edges: 0.01 and 19.99 micrometre
tilt, column formula: 54.919; field solver: 55.105
disc radius for edge test: 5.642 mm
air disc capacitance, solver/integral equation: 1.00104
edge-field excess with plate and gap: 0.70 percent
air permittivity (rough) 1.0006: apparent 50.0150
loss tangent of plate (rough): 1.00e-03; apparent: 5.00e-04
relative shift of real part by loss: 2.50e-07
temperature coefficient of eps (rough): -8.0e-04 per K
warming 10 K: plate 99.20, apparent 49.80
single-crystal direction (rough eps 90): apparent 47.37
single-crystal direction (rough eps 170): apparent 62.96
sparking voltage of air gap (rough): 350 V
applied voltage at which gap sparks: 700 V
```
